# Why temperature alone sets the GeO pressure over germanium and its dioxide

**Question.** Hot germanium and oxygen form the volatile monoxide GeO, and the equilibrium pressure of GeO over germanium rises with the oxygen pressure. When solid germanium dioxide lies beside the germanium, as under a gate oxide, the oxygen pressure drops out and the equilibrium GeO pressure is a function of temperature. Where has the dependence on oxygen gone?

**Answer.**

## Two solids hold the oxygen pressure fixed

Consider a sealed, evenly heated box containing germanium, germanium dioxide and a vapour of GeO and O₂. Let in a little more oxygen. Germanium takes it up and becomes dioxide. Remove a little oxygen, and some dioxide gives it back. As long as both solids remain, they exchange oxygen with the gas until its pressure has returned to one particular value. The GeO pressure still obeys its law of dependence on oxygen, but the oxygen pressure in that law can no longer be chosen.

The argument needs a property of pure solids. Doubling a piece of pure germanium doubles its Gibbs energy, so the Gibbs energy per mole, which is the chemical potential $\mu$, does not depend on how much germanium there is. Turning part of the germanium into dioxide changes both amounts but neither chemical potential. A gas is different: adding molecules at fixed volume raises its pressure and its chemical potential.

I assume that the solids are bulk and pure, that they do not dissolve in each other, that no solid monoxide forms, and that the vapour is ideal. The dioxide is of one given form, here the hexagonal crystal. At the temperatures used below this form is metastable, and I assume that it does not convert to the stable rutile form. The slight effect of the total pressure on the solids is neglected at first and sized below.

## The law over each solid alone

For an ideal gas at fixed temperature, $d\mu=(RT/p)\,dp$. Integrating from the standard pressure $p_0=1$ bar gives

$$\mu=\mu^\circ(T)+RT\ln P,\qquad P=p/p_0 .$$

For a pure solid $\mu=\mu^\circ(T)$. I write $g=\mu^\circ/(RT)$, which depends on temperature only.

At fixed temperature and volume, the Helmholtz energy changes by $dF=\sum_i\mu_i\,dn_i$. At equilibrium a small advance of any possible reaction leaves $F$ unchanged, so the chemical potentials on the two sides balance.

With germanium as the only solid, the reaction is $\mathrm{Ge}+\tfrac12\mathrm{O_2}=\mathrm{GeO}$. Its balance, divided by $RT$, is

$$g_{\rm Ge}+\tfrac12\left(g_{\rm O_2}+\ln P_{\rm O_2}\right)=g_{\rm GeO}+\ln P_{\rm GeO}.$$

Solving for $\ln P_{\rm GeO}$ and exponentiating gives

$$P_{\rm GeO}=K_1\,P_{\rm O_2}^{1/2},\qquad K_1=e^{\,g_{\rm Ge}+g_{\rm O_2}/2-g_{\rm GeO}}. \tag{1}$$

The root appears because one GeO needs half an O₂ molecule.

With dioxide as the only solid, GeO forms by losing oxygen, $\mathrm{GeO_2}=\mathrm{GeO}+\tfrac12\mathrm{O_2}$. The balance is

$$g_{\rm GeO_2}=g_{\rm GeO}+\ln P_{\rm GeO}+\tfrac12\left(g_{\rm O_2}+\ln P_{\rm O_2}\right),$$

and therefore

$$P_{\rm GeO}=K_2\,P_{\rm O_2}^{-1/2},\qquad K_2=e^{\,g_{\rm GeO_2}-g_{\rm GeO}-g_{\rm O_2}/2}. \tag{2}$$

Oxygen now stands on the product side, so more of it suppresses GeO. The monoxide lies between the element and the dioxide: oxygen makes it from the first and destroys it in favour of the second.

## Both solids together

When both solids are present, (1) and (2) hold at once. Equating their right sides and multiplying by $P_{\rm O_2}^{1/2}$ gives $K_1P_{\rm O_2}=K_2$, so

$$P^*_{\rm O_2}=\frac{K_2}{K_1}=e^{\,g_{\rm GeO_2}-g_{\rm Ge}-g_{\rm O_2}} . \tag{3}$$

The star marks coexistence. Multiplying (1) by (2) instead cancels the two powers of the oxygen pressure:

$$\left(P^*_{\rm GeO}\right)^2=K_1K_2=e^{\,g_{\rm Ge}+g_{\rm GeO_2}-2g_{\rm GeO}} .$$

The exponent is $-\Delta G^\circ/(RT)$ for the direct reaction

$$\mathrm{Ge(s)}+\mathrm{GeO_2(s)}=2\,\mathrm{GeO(g)},$$

with $\Delta G^\circ=2\mu^\circ_{\rm GeO}-\mu^\circ_{\rm Ge}-\mu^\circ_{\rm GeO_2}$. Taking the square root puts a 2 in the denominator:

$$\boxed{\,p^*_{\rm GeO}=p_0\exp\!\left[-\frac{\Delta G^\circ(T)}{2RT}\right]} \tag{4}$$

The 2 is there because one unit of this reaction makes two GeO molecules. Oxygen gas does not occur in the direct reaction: the dioxide supplies the oxygen.

Counting gives the same answer. The intensive variables are $T$, $P_{\rm GeO}$ and $P_{\rm O_2}$. Each pure solid supplies one equation between them. One solid leaves two free variables, for instance temperature and oxygen pressure. Two solids leave one, which may be taken as the temperature.

## What happens at any other oxygen pressure

Suppose the oxygen pressure is held at a value other than $P^*_{\rm O_2}$. For $\mathrm{Ge}+\mathrm{O_2}\rightarrow\mathrm{GeO_2}$ the change of $F$ per mole of reaction, divided by $RT$, is

$$g_{\rm GeO_2}-g_{\rm Ge}-g_{\rm O_2}-\ln P_{\rm O_2}=\ln\frac{P^*_{\rm O_2}}{P_{\rm O_2}},$$

where (3) was used. Above $P^*_{\rm O_2}$ this is negative, and germanium oxidises until none is left. Below it the reverse reaction runs until the dioxide is gone. Law (1) therefore applies below the coexistence pressure and law (2) above it. With $r=P_{\rm O_2}/P^*_{\rm O_2}$,

$$\frac{P_{\rm GeO}}{P^*_{\rm GeO}}=\begin{cases}r^{1/2},& r\le 1\quad(\text{Ge stable})\\ r^{-1/2},& r\ge 1\quad(\text{GeO}_2\text{ stable}).\end{cases}$$

At a given temperature the equilibrium GeO pressure is thus greatest at coexistence. A hundredfold change of oxygen pressure in either direction lowers it tenfold.

## A sealed box without equilibrium constants

The laws can be tested by minimising the Helmholtz energy of a box directly. Since $F=G-pV$ and an ideal gas has $pV=nRT$, each gas contributes $n(g+\ln P-1)$ to $F/(RT)$, and each solid contributes $ng$. The volume of the solids is neglected. I choose round values that keep every species visible: $g_{\rm Ge}=0$, $g_{\rm GeO_2}=-1$, $g_{\rm GeO}=0.6$ and $g_{\rm O_2}=0$. Amounts are counted in units of $p_0V/(RT)$, so the amount of a gas equals its $P$. The formulas predict $P^*_{\rm GeO}=e^{-1.1}=0.3329$ and $P^*_{\rm O_2}=e^{-1}=0.3679$. Numerical minimisation at fixed numbers of atoms gives:

| Ge, O atoms | GeO | O₂ | solid Ge | solid GeO₂ |
|---|---|---|---|---|
| 4, 2 | 0.3329 | 0.3679 | 3.2014 | 0.4657 |
| 5, 8 | 0.3329 | 0.3679 | 1.2014 | 3.4657 |
| 3, 0.3 | 0.1502 | 0.0749 | 2.8498 | 0 |
| 3, 0.9 | 0.3005 | 0.2998 | 2.6995 | 0 |
| 1, 4 | 0.1928 | 1.0964 | 0 | 0.8072 |
| 1, 8 | 0.1155 | 3.0577 | 0 | 0.8845 |

In the first two rows the amounts of solid differ widely, yet both gas pressures agree. In the next two, only germanium survives, and fourfold oxygen pressure doubles the GeO pressure, as (1) requires. In the last two, only dioxide survives, and more oxygen means less GeO, in accord with (2).

The same calculation shows why purity matters. Let the germanium contain an inert element in ideal solution. Then $\mu_{\rm Ge}=\mu^\circ_{\rm Ge}+RT\ln x$, where $x$ is the germanium fraction. This multiplies $K_1$ by $x$, so $P_{\rm GeO}=\sqrt{x}\,P^*_{\rm GeO}$. For 3 units of germanium atoms and 1 unit of the inert element, 3 units of oxygen atoms leave $x=0.6580$ and a GeO pressure of 0.2700. With 4 units of oxygen atoms, $x=0.5979$ and the pressure is 0.2574. Oxidation now changes the composition of the remaining solid, and the GeO pressure again depends on how much oxygen was put in.

## The pressure at 800 K

Take a germanium wafer with a 5 nm dioxide film at 800 K, facing a sealed gap 10 cm high. The thermochemical inputs are rough typical values at 298.15 K, with heat capacities held constant:

| | $H$ (kJ/mol) | $S$ (J/mol K) | $C_p$ (J/mol K) |
|---|---|---|---|
| Ge | 0 | 31 | 25 |
| GeO₂ | −555 | 55 | 65 |
| GeO gas | −40 | 224 | 34 |
| O₂ gas | 0 | 205 | 32 |

For the direct reaction, twice the GeO row minus the rows of the two solids gives 475 kJ/mol, 362 J/(mol K) and −22 J/(mol K). Carried to 800 K,

$$\Delta H^\circ=475-0.022\,(800-298.15)=464.0\ \text{kJ/mol},$$

$$\Delta S^\circ=362-22\ln\frac{800}{298.15}=340.3\ \text{J/(mol K)},$$

and $\Delta G^\circ=\Delta H^\circ-T\Delta S^\circ=191.7$ kJ/mol. Since $2RT=13.30$ kJ/mol,

$$p^*_{\rm GeO}=(1\ \text{bar})\,e^{-14.41}=4.1\times10^{-4}\ \text{Torr}=0.055\ \text{Pa}.$$

To fill the gap, the film must supply $p^*_{\rm GeO}h/(RT)$ moles of GeO per unit area, where $h$ is the height of the gap. Half of that number is the dioxide consumed, because the other half of the germanium comes from the wafer. With a molar volume of 24.3 cm³/mol for the dioxide, this is a layer of 0.010 nm, or 0.2 % of the film. Both solids remain, so (4) applies to the gap.

## What the oxygen pressure means here

The constants are $K_1=1.61\times10^{7}$ and $K_2=1.88\times10^{-20}$. Their ratio gives a coexistence oxygen pressure of $8.7\times10^{-25}$ Torr, or about 0.01 molecule per cubic metre. No gauge reads such a pressure. It is a measure of the chemical potential of oxygen, and so little gas could hardly carry oxygen from one solid to the other. Equilibrium does not depend on the path, however, and the direct reaction needs no O₂ gas.

This also explains what "depends on oxygen pressure" means for bare germanium in a closed box. Let $D$ be the dose of O₂, expressed as the pressure it would have at 800 K if it did not react. While germanium is the only solid, almost no O₂ remains, and each molecule has become two GeO:

$$p_{\rm GeO}=2D .$$

This does not contradict the square root in (1), which refers to the minute oxygen pressure left after the reaction, not to the dose.

The line ends when $2D$ reaches $p^*_{\rm GeO}=0.413$ mTorr, at a dose of 0.206 mTorr. Further oxygen goes into dioxide. Counting oxygen atoms, $2D=p^*_{\rm GeO}+2n_{\rm GeO_2}$, where $n_{\rm GeO_2}$ is the amount of dioxide in the same pressure units. Hence $n_{\rm GeO_2}=D-p^*_{\rm GeO}/2$. Minimising $F$ at 800 K for a germanium supply equivalent to 2.0 mTorr gives:

| O₂ dose (mTorr) | GeO pressure (mTorr) | solid GeO₂ (mTorr equivalent) |
|---|---|---|
| 0.05 | 0.1000 | 0 |
| 0.15 | 0.3000 | 0 |
| 0.40 | 0.4129 | 0.1935 |
| 1.20 | 0.4129 | 0.9935 |

Tripling the dose from 0.40 to 1.20 mTorr makes five times as much dioxide and leaves the GeO pressure where it was.

The plateau has an end as well. The remaining germanium is $2.0-p^*_{\rm GeO}-n_{\rm GeO_2}=2.0-D-p^*_{\rm GeO}/2$, which vanishes at $D=1.79$ mTorr. Beyond that, added oxygen can only oxidise the GeO vapour. The atom balance then gives $p_{\rm GeO}=4.0-2D$ in mTorr, which falls almost to zero as $D$ approaches 2.0 mTorr. Law (2) holds from the moment the germanium is used up. Past 2.0 mTorr free O₂ accumulates, and the small remainder of GeO falls as the inverse square root of the O₂ pressure.

## How strongly temperature acts

From (4), $\ln P^*_{\rm GeO}=-\Delta G^\circ/(2RT)$, with $\Delta G^\circ/T=\Delta H^\circ/T-\Delta S^\circ$. When $T$ changes, $d\Delta H^\circ=\Delta C_p\,dT$ and $d\Delta S^\circ=\Delta C_p\,dT/T$, so these two contributions to $d(\Delta G^\circ/T)$ cancel. What remains is $\Delta H^\circ\,d(1/T)$, and

$$\frac{d\ln P^*_{\rm GeO}}{d(1/T)}=-\frac{\Delta H^\circ}{2R}.$$

At 800 K the energy in the slope is $464.0/2=232.0$ kJ per mole of GeO, or 2.40 eV per molecule. A finite difference of (4), taken $10^{-6}$ K⁻¹ to either side of $1/T$, gives the same 232.0 kJ/mol. The pressure is $2.8\times10^{-6}$ Torr at 700 K and $2.0\times10^{-2}$ Torr at 900 K, a rise by a factor of about 7000.

## Real oxide films

A dioxide film a few nanometres thick on germanium, heated to several hundred degrees Celsius, is a real situation in making germanium transistors. Several features of the real case shift the number. With the form of the dioxide, its grain size and the total pressure held fixed, the GeO pressure at coexistence is still set by temperature:

- A reaction enthalpy lower by 10 kJ/mol multiplies the GeO pressure by 2.1. The rough inputs therefore fix little more than its order of magnitude.
- A grown film is usually glassy. If its Gibbs energy lies 15 kJ/mol above that of the crystal, an assumed and probably generous size, the pressure is 3.1 times higher; half that shift gives 1.8 times. A form lying 15 kJ/mol lower gives 0.32 times the pressure. Each form has its own curve against temperature.
- Dioxide grains of radius $a$ and surface energy $\gamma$ have a chemical potential raised by $2\gamma V/a$, where $V$ is the molar volume. For 10 nm and a rough 0.3 J/m² the GeO pressure rises by 12 %. Grain size is then a further variable. If added oxygen makes the grains grow, the GeO pressure falls slightly towards the bulk value, so a weak dependence on the oxygen supplied returns.
- Inert gas at 760 Torr squeezes the solids and raises the GeO pressure by 0.03 %. Strictly, total pressure is a second variable, but a feeble one.
- Pairs (GeO)₂ in the vapour reach about 2 % of the GeO pressure for a rough binding enthalpy of 190 kJ/mol and entropy loss of 150 J/(mol K). This fraction is very uncertain: a binding enthalpy larger by 10 kJ/mol multiplies it by 4.5. Larger clusters are not counted. Their pressure is a temperature-dependent constant times $P_{\rm GeO}^2$, so at coexistence it too is fixed by temperature. The pairs also hold oxygen, which raises the dose at which dioxide first appears by twice the pair fraction, about 4 % with these values.

Processing often breaks the assumption of a sealed box. In vacuum or flowing gas, GeO is carried away and the film keeps reacting. Kinetic theory bounds the loss. The surface cannot emit more GeO than would strike it from vapour at $p^*_{\rm GeO}$, which is $p^*_{\rm GeO}/\sqrt{2\pi mkT}$ molecules per unit area and time, with $m$ the mass of a GeO molecule. Half this flux, times the volume per GeO₂ unit, is 11 nm/s at 800 K for the crystalline dioxide with the rough inputs. A glassy film 15 kJ/mol higher in Gibbs energy would raise the flux 3.1 times, and the thickness lost by somewhat more, because glass is less dense than the crystal. Pairs (GeO)₂ are left out of this estimate; with the rough values above they would add less than a tenth, but with a binding enthalpy 20 kJ/mol larger they would add more than half. Apart from that, these are upper limits, not expected rates: GeO forms at the buried interface and must cross the film, which may be far slower.

Oxygen above the film breaks equilibrium in another way. At 1 bar of O₂, law (2) gives a GeO pressure of $K_2p_0$, about $2\times10^{-20}$ bar, for dioxide in equilibrium with that gas. If the buried interface is locally in equilibrium, its GeO pressure is still $p^*_{\rm GeO}(T)$. The oxygen potential then falls across the film from the gas to the value set by the two solids. Oxygen can thus affect how fast GeO escapes and how fast the film grows, while the equilibrium value at the interface stays fixed by temperature for as long as both solids meet there. Most of the values are in the numerical output below.

## Computed results

```
Model box, amounts and pressures in units of p0
predicted coexistence: GeO 0.3329, O2 0.3679
Ge atoms, O atoms -> GeO, O2, solid Ge, solid GeO2
both:  4.0 2.0 -> 0.3329 0.3679 3.2014 0.4657
both:  2.0 3.0 -> 0.3329 0.3679 0.7014 0.9657
both:  5.0 8.0 -> 0.3329 0.3679 1.2014 3.4657
Ge:    3.0 0.3 -> 0.1502 0.0749 2.8498 0.0000
Ge:    3.0 0.6 -> 0.2346 0.1827 2.7654 0.0000
Ge:    3.0 0.9 -> 0.3005 0.2998 2.6995 0.0000
GeO2:  1.0 4.0 -> 0.1928 1.0964 0.0000 0.8072
GeO2:  1.0 6.0 -> 0.1403 2.0702 0.0000 0.8597
GeO2:  1.0 8.0 -> 0.1155 3.0577 0.0000 0.8845
diluted Ge, O atoms 3.0: x(Ge) 0.6580, GeO 0.2700
diluted Ge, O atoms 4.0: x(Ge) 0.5979, GeO 0.2574
Rough inputs: H (kJ/mol), S (J/mol/K), Cp (J/mol/K)
Ge: 0, 31, 25
GeO2: -555, 55, 65
GeO: -40, 224, 34
O2: 0, 205, 32
Ge + GeO2 = 2 GeO at 800 K: dH 464.0 kJ/mol, dS 340.3 J/mol/K, dG 191.7 kJ/mol
K1 1.612e+07, K2 1.880e-20 (dimensionless, p0 = 1 bar)
coexistence GeO pressure 4.129e-04 Torr = 5.505e-02 Pa
coexistence O2 pressure 8.75e-25 Torr
O2 molecules per m3 at that pressure 1.06e-02
O2 pressure / coexistence value -> equilibrium GeO (Torr), solid
1e-04 -> 4.129e-06, Ge
1e-02 -> 4.129e-05, Ge
1e+00 -> 4.129e-04, both
1e+02 -> 4.129e-05, GeO2
1e+04 -> 4.129e-06, GeO2
Sealed box, 800 K, Ge supply 2.0 mTorr equivalent
O2 dose -> GeO pressure, solid GeO2 (all mTorr equivalent)
0.05 -> 0.1000, 0.0000
0.10 -> 0.2000, 0.0000
0.15 -> 0.3000, 0.0000
0.40 -> 0.4129, 0.1935
0.80 -> 0.4129, 0.5935
1.20 -> 0.4129, 0.9935
slope energy per GeO 232.0 kJ/mol = 2.404 eV
700 K: GeO 2.80e-06 Torr
750 K: GeO 4.03e-05 Torr
800 K: GeO 4.13e-04 Torr
850 K: GeO 3.20e-03 Torr
900 K: GeO 1.97e-02 Torr
film 5 nm, gap 10 cm: GeO2 used to fill gap 0.0101 nm
factor for 10 kJ/mol lower reaction enthalpy: 2.12
factor for GeO2 form 15 kJ/mol higher / lower: 3.09 / 0.32
GeO2 grains, radius 10 nm, 0.3 J/m2: GeO up 11.6 %
inert gas at 760 Torr: GeO up 0.0290 %
(GeO)2, rough 190 kJ/mol, 150 J/mol/K: 2.0 % of GeO pressure
open vacuum, upper bound of GeO2 loss 11.0 nm/s
```
